# Appendix: Figure-of-merit scaling of the heavy-ion upset rate

**Conventions.** A memory cell is modelled as a flat slab of thickness $t$ with two faces of area $A$ each. The following premises hold throughout.

- Ions travel in straight lines, and their linear energy transfer (LET) $L$, the energy lost per path length divided by the mass density $\rho$, stays constant inside the slab. A path of length $s$ then deposits the energy $\rho L s$.
- The cell upsets when the energy deposited in the slab reaches a threshold $E_c$. Energy deposited outside the slab does not count.
- Ions enter through the two faces; entry through the narrow sides is left out. A path at angle $\theta$ to the face normal has length $t/\cos\theta$, but is clipped to $s_{\max}$ where this would be longer. The ratio $r=s_{\max}/t$ exceeds 1.
- The ion flux is isotropic. $F(L)$ is the omnidirectional integral flux: the number of ions with LET above $L$, from all directions, that cross a small sphere per unit time and per unit of its cross-sectional area. The flux per unit solid angle is $F/4\pi$.

## Problem 1. Crossings and path lengths

*Find the rate at which ions with LET above $L$ cross the slab, and the fraction of crossings with a path longer than $s$.*

**Solution.** A face seen at angle $\theta$ has the projected area $A\cos\theta$. Entry through one face comes from one hemisphere, so its rate is

$$\frac{F}{4\pi}\,A\int_0^{\pi/2}\cos\theta\;2\pi\sin\theta\,d\theta=\frac{AF}{4}.$$

The two faces together give $AF/2$.

With $\mu=\cos\theta$, the integrand shows that crossings are distributed in $\mu$ with density $2\mu$ on $0<\mu<1$. An unclipped path is longer than $s$ when $\mu<t/s$. Hence

$$P(>s)=\int_0^{t/s}2\mu\,d\mu=\left(\frac ts\right)^2,\qquad t\le s<s_{\max},$$

and $P(>s)=0$ for $s\ge s_{\max}$. The clipped paths keep their weight: a fraction $1/r^2$ of all crossings has exactly the length $s_{\max}$.

The mean path length checks the law:

$$\bar s=\int_0^\infty P(>s)\,ds=t+\int_t^{s_{\max}}\frac{t^2}{s^2}\,ds=t\left(2-\frac1r\right).$$

For $r\to\infty$ this is twice the thickness. Cauchy's theorem for a convex body in an isotropic flux, by which the mean path is four times the volume divided by the surface, gives the same value with the volume $At$ and the surface $A+A$.

## Problem 2. Effective area at one LET

*Let $L_c$ be the smallest LET that upsets the cell at normal incidence. Find the upset rate per unit omnidirectional flux, $\Sigma(L)$, for ions of a single LET $L$.*

**Solution.** At normal incidence the path is $t$, so $E_c=\rho L_c t$. On a path of length $s$ the upset condition $\rho Ls\ge E_c$ becomes

$$s\ge\frac{L_c}{L}\,t .$$

The density has dropped out. Three cases follow.

- For $L\ge L_c$ each crossing upsets the cell, and $\Sigma=A/2$.
- For $L_c/r\le L<L_c$ the path must be long enough. By Problem 1 the fraction that qualifies is $(L/L_c)^2$, clipped paths included, so $\Sigma=(A/2)(L/L_c)^2$.
- For $L<L_c/r$ even the longest path deposits too little, and $\Sigma=0$.

The cut in path length is thus also a cut in LET, at $L_c/r$.

## Problem 3. Rate in a square-law spectrum

*Take $F(L)=K/L^2$ and find the upset rate $R_0$.*

**Solution.** The flux with LET between $L$ and $L+dL$ is $-F'(L)\,dL=K\,(2/L^3)\,dL$. Weighting it with $\Sigma(L)$ gives

$$R_0=\frac A2\left[\int_{L_c/r}^{L_c}K\,\frac{2}{L^3}\,\frac{L^2}{L_c^2}\,dL+\int_{L_c}^{\infty}K\,\frac{2}{L^3}\,dL\right].$$

The first integral is $(K/L_c^2)\,2\ln r$ and the second is $K/L_c^2$. Therefore

$$\boxed{R_0=\frac{AK}{2L_c^2}\left[1+2\ln\frac{s_{\max}}{t}\right]}$$

The 1 in the bracket counts ions above $L_c$, which upset the cell at any angle. The logarithm counts ions below $L_c$, which need a slanted path. Each equal ratio of LET below $L_c$ adds equally, because the fall of the differential flux as $L^{-3}$ and the rise of the effective area as $L^2$ combine to $dL/L$.

For cells with the same $r$ in the same spectrum, the rate is proportional to the figure of merit $A/L_c^2$. Written with the threshold energy, $L_c=E_c/(\rho t)$, the result is

$$R_0=\frac{AK\rho^2t^2}{2E_c^2}\left[1+2\ln\frac{s_{\max}}{t}\right].$$

At fixed $A$, $E_c$ and $s_{\max}$, halving the thickness quarters the prefactor and adds $2\ln2$ to the bracket.

## Problem 4. The part of the spectrum that matters

*For a general continuous $F(L)$ that vanishes at large $L$, express the rate through $F$ itself. Over which range of LET must the square law hold for the boxed result to be true?*

**Solution.** The ions above $L_c$ contribute $(A/2)F(L_c)$. Integrating the contribution of the others by parts gives

$$\int_{L_c/r}^{L_c}\left(-F'\right)\frac{L^2}{L_c^2}\,dL=-F(L_c)+\frac{1}{r^2}F\!\left(\frac{L_c}{r}\right)+\frac{2}{L_c^2}\int_{L_c/r}^{L_c}L\,F(L)\,dL .$$

In the sum $F(L_c)$ cancels:

$$R=\frac A2\left[\frac1{r^2}F\!\left(\frac{L_c}{r}\right)+\frac2{L_c^2}\int_{L_c/r}^{L_c}L\,F(L)\,dL\right].$$

The rate contains $F$ on the interval $L_c/r\le L\le L_c$ and nowhere else. It suffices that the square law holds there. How the ions above $L_c$ are distributed in LET has no influence, since each of their crossings upsets the cell; their total number is already fixed by $F(L_c)$.

This gives the test for a hardened cell. Raising $L_c$ moves the interval upward. If the spectrum drops below the square law beyond some LET $L_k$, the boxed result remains true up to $L_c=L_k$ and overestimates the rate from there on.

## Problem 5. A spectrum with a knee

*Let $F=K/L^2$ up to a knee at $L_k$, and $F=(K/L_k^2)(L_k/L)^p$ with $p>2$ above it. Find the rate for $1\le\kappa\le r$, where $\kappa=L_c/L_k$, and the local exponent $n=-d\ln R/d\ln L_c$ at fixed $A$ and $r$.*

**Solution.** Since $\kappa\le r$, the lower end $L_c/r$ does not lie above the knee. The first term in the bracket of Problem 4 is then $K/L_c^2$, as before. The integral splits at $L_k$:

$$\frac2{L_c^2}\int_{L_c/r}^{L_k}\frac KL\,dL=\frac{K}{L_c^2}\,2\ln\frac r\kappa,$$

$$\frac2{L_c^2}\int_{L_k}^{L_c}K L_k^{p-2}L^{1-p}\,dL=\frac{K}{L_c^2}\,\frac{2\left(1-\kappa^{2-p}\right)}{p-2}.$$

The rate is

$$R=\frac{AK}{2L_c^2}\,G(\kappa),\qquad G(\kappa)=1+2\ln\frac r\kappa+\frac{2}{p-2}\left(1-\kappa^{2-p}\right).$$

At $\kappa=1$ this returns $G_0=1+2\ln r$. The deficit

$$G_0-G=2\ln\kappa-\frac{2}{p-2}\left(1-\kappa^{2-p}\right)$$

has three useful properties.

- It does not depend on $r$. The cut $s_{\max}$ affects the relative error of the square law through $G_0$ alone.
- Its expansion for small $\ln\kappa$ begins with $(p-2)(\ln\kappa)^2$. The term linear in $\ln\kappa$ vanishes, so the rate has no kink where $L_c$ passes the knee.
- It is smaller than $2\ln\kappa$ for each finite $p$ and $\kappa>1$. The bound is approached for $p\to\infty$, a spectrum that ends at $L_k$.

The exponent follows from $dG/d\ln\kappa=-2(1-\kappa^{2-p})$ and the prefactor, which varies as $L_c^{-2}$:

$$n=2+\frac{2\left(1-\kappa^{2-p}\right)}{G(\kappa)} .$$

Above the knee $n>2$, so the figure of merit $A/L_c^2$ understates the benefit of further hardening.

## Problem 6. A hardened SRAM as a test of the square law

*A hardened SRAM has $L_c=$ 30 MeV cm²/mg. Find its upset rate from the square law and from a spectrum with a knee, and the threshold at which the square law gives twice the rate with the knee.*

**Model data.** All of the following are assumed parameters, so the results belong to this model.

- The cell has a square face of side $a=$ 10 µm and a thickness of 1 µm. The cut $s_{\max}$ is set to the body diagonal, $\sqrt{a^2+a^2+t^2}$.
- The omnidirectional integral flux at 10 MeV cm²/mg is 10⁻⁶ cm⁻² s⁻¹, which fixes $K$.
- The square law holds from 1 MeV cm²/mg up to a knee at $L_k=$ 20 MeV cm²/mg. Above the knee the exponent is $p=$ 8.
- The memory has 10⁶ cells.

**Solution.** *Geometry.* The cut is $s_{\max}=$ 14.2 µm, so $r=$ 14.2 and $G_0=$ 6.30. The LET interval that matters runs from $L_c/r=$ 2.12 to 30 MeV cm²/mg. Its lower end lies inside the range of the square law, but its upper end lies beyond the knee, with $\kappa=$ 1.50. The premise of the boxed result is therefore violated.

*Square law.* Extending $K/L^2$ through the knee gives

$R_0=$ 3.50 × 10⁻¹³ s⁻¹ per cell,

or 11.0 upsets of the whole memory in a year of 365 days of 86400 s each.

*With the knee.* Problem 5 gives $G=$ 5.80 and

$R=$ 3.22 × 10⁻¹³ s⁻¹ per cell,

or 10.2 upsets in the same year. The ratio is $R/R_0=$ 0.920.

*Why the rate falls less than the flux.* At $L_c$ the integral flux has dropped to 0.0878 of its square-law value. This factor applies in full to the ions that upset the cell at any angle. Their share of all upsets is $1/G_0=$ 0.159 in the square law and $\kappa^{2-p}/G=$ 0.0151 with the knee. The remaining upsets come from slanted paths of ions below $L_c$, and most of the LET interval on a logarithmic scale lies below the knee, where the flux is unchanged.

*Dependence on the assumed steepness.* The bound $G_0-G<2\ln\kappa$ gives $R/R_0>$ 0.871 for each finite $p>2$, with the other parameters kept.

*Where the square law gives twice the rate.* The condition is $G(\kappa)=G_0/2$. For $\kappa>1$ the function $G$ decreases steadily, and at $\kappa=r$ it is below $G_0/2$, so there is one solution between 1 and $r$. Numerically it is $\kappa=$ 5.71, or

$L_c=$ 114 MeV cm²/mg.

The table follows the model cell through increasing thresholds, with $A$, $t$ and $s_{\max}$ fixed.

| $L_c$ (MeV cm²/mg) | $\kappa$ | $R/R_0$ | local exponent $n$ |
|---|---|---|---|
| 20 | 1 | 1 | 2 |
| 30 | 1.50 | 0.920 | 2.31 |
| 60 | 3 | 0.704 | 2.45 |
| 120 | 6 | 0.484 | 2.66 |

For the hardened SRAM the square law thus fails in a definite sense: the threshold lies above the knee, the predicted rate is too high by the factor $R_0/R=$ 1.09, and the local exponent is 2.31 instead of 2. The failure begins at $L_c=L_k$, and at the threshold found above the predicted rate is twice the rate with the knee.